# Spinodal Temperature of a Hafnia-Silica Mixture from a Symmetric Regular Solution

**Q.** You want one formula for the temperature below which a hafnia-silica mixture becomes unstable. Amorphous hafnium silicate is a disordered oxide network. What are you even mixing?

**A.** Formula units. Let $x$ be the fraction of HfO$_2$ units in (HfO$_2$)$_x$(SiO$_2$)$_{1-x}$, so $x$ = Hf/(Hf+Si). I put one unit on each site of a lattice with $z$ nearest neighbours and let only neighbours interact. The oxygen network enters through three effective pair energies: $e_{HH}$, $e_{SS}$ and $e_{HS}$. This is a model of one disordered phase, liquid or glass. It contains no crystals and, for now, no stress.

**Q.** And the energy of mixing?

**A.** Assume random occupation: the two ends of a bond are filled independently. There are $z/2$ bonds per site, since each bond is shared by two sites. The energy per site is

$$\frac z2\left[x^2e_{HH}+(1-x)^2e_{SS}+2x(1-x)e_{HS}\right].$$

From this subtract the energy of the separate pure phases, $\frac z2[x\,e_{HH}+(1-x)e_{SS}]$. Because $x^2-x=-x(1-x)$ and $(1-x)^2-(1-x)=-x(1-x)$, every term carries the same factor:

$$h=\frac z2x(1-x)\left[2e_{HS}-e_{HH}-e_{SS}\right]=\Omega x(1-x),$$

$$\Omega=z\left[e_{HS}-\tfrac12(e_{HH}+e_{SS})\right].$$

A positive $\Omega$ means that unlike neighbours cost energy. I take $\Omega$ independent of $x$ and $T$; this makes the solution symmetric under $x\leftrightarrow1-x$. At ordinary pressure I neglect the work of volume change, so $h$ also serves as the enthalpy.

**Q.** Energy alone would then separate any mixture. What opposes it?

**A.** The number of arrangements. For $N$ sites with $n=xN$ hafnia units it is $N!/[n!(N-n)!]$. Stirling's formula, $\ln N!\simeq N\ln N-N$, gives

$$\ln\frac{N!}{n!(N-n)!}\simeq N\ln N-n\ln n-(N-n)\ln(N-n),$$

because the linear terms cancel. Inserting $n=xN$ removes $\ln N$ as well, and the entropy per site is $-k[x\ln x+(1-x)\ln(1-x)]$. The free energy of mixing per formula unit is therefore

$$g(x,T)=\Omega x(1-x)+kT\left[x\ln x+(1-x)\ln(1-x)\right].$$

**Q.** Then the mixture is unstable when $g>0$, I suppose.

**A.** No. The sign of $g$ compares the mixture with pure hafnia and pure silica. Local stability compares it with a slightly uneven version of itself. Let half of the material go to $x+\delta$ and half to $x-\delta$, which conserves the mean composition. A Taylor expansion gives

$$\Delta g=\tfrac12[g(x+\delta)+g(x-\delta)]-g(x)=\tfrac12g''\delta^2+\tfrac1{24}g''''\delta^4+\dots$$

The odd terms cancel between the halves. If $g''>0$, a small split costs free energy; if $g''<0$, it releases some. The border $g''=0$ is the spinodal.

**Q.** Show me the derivatives. A lost factor of two would move this by a thousand kelvin.

**A.** The derivative of $x\ln x$ is $\ln x+1$, and that of $(1-x)\ln(1-x)$ is $-\ln(1-x)-1$. The constants cancel, so

$$g'=\Omega(1-2x)+kT\ln\frac{x}{1-x}.$$

Differentiating again and using $1/x+1/(1-x)=1/[x(1-x)]$,

$$g''=-2\Omega+\frac{kT}{x(1-x)}.$$

The first term favours separation and the second opposes it. Setting the sum to zero gives

$$\boxed{T_s(x)=\frac{2\Omega}{k}\,x(1-x)}$$

Since $g''$ rises with $T$ at fixed $x$, the mixture is locally unstable below $T_s$ and locally stable above it. If $\Omega$ is quoted per mole, the gas constant replaces $k$. For $\Omega\le0$ there is no spinodal at positive temperature.

**Q.** So it is a parabola. Where is its top, and is the mixture stable there?

**A.** The product $x(1-x)$ is largest at $x=1/2$, where it equals $1/4$. Hence

$$T_c=\frac{\Omega}{2k},\qquad T_s(x)=4T_c\,x(1-x).$$

At the top $g''=0$, so higher derivatives decide:

$$g'''=kT\left[\frac1{(1-x)^2}-\frac1{x^2}\right],\qquad g''''=2kT\left[\frac1{(1-x)^3}+\frac1{x^3}\right].$$

At $x=1/2$ the third derivative vanishes and the fourth is $32kT_c$. An equal split then costs $\Delta g=\frac43kT_c\delta^4>0$. The mixture is marginal to second order but stable to fourth order.

At the ends the parabola falls to zero: for small $x$, $T_s\simeq2\Omega x/k$. A dilute component has the large entropy curvature $kT/x$, which keeps the randomly mixed solution locally stable down to low temperature.

**Q.** Put numbers in. A gate film, not an abstract lattice.

**A.** Take a hafnium silicate film with $x=0.30$, annealed at 1300 K, and $\Omega=0.42$ eV per formula unit (40.5 kJ/mol). This $\Omega$ is a rough value, chosen to put the top of the gap in the region expected for such melts. At 1300 K, $kT=0.1120$ eV, so I can scale from there:

$$kT_s=2(0.42)(0.30)(0.70)=0.1764\ \text{eV},$$

$$T_s=1300\ \text{K}\times\frac{0.1764}{0.1120}\approx2050\ \text{K},$$

or about 1770 °C. I round temperatures to 10 K so that corrections can be compared; the prediction is less accurate than that. A change of 0.05 eV in $\Omega$ alone moves this $T_s$ by about 240 K. Along the parabola:

| $x$ | $T_s$ (K) |
|---|---|
| 0.1 | 880 |
| 0.2 | 1560 |
| 0.3 | 2050 |
| 0.4 | 2340 |
| 0.5 | 2440 |

At the anneal temperature the film has $g''=0.1120/0.21-0.84=-0.307$ eV. The model puts it well inside the unstable region.

**Q.** A process engineer fixes the temperature and asks which compositions to avoid.

**A.** Then solve $x(1-x)=T/(4T_c)$ for $x$:

$$x_\pm=\frac12\left[1\pm\sqrt{1-\frac T{T_c}}\right].$$

At 1300 K this gives 0.158 and 0.842. Between them the uniform mixture is locally unstable in this model.

**Q.** Outside them, then, the film is safe?

**A.** Only against small fluctuations. A large one may still lower the free energy. Two phases coexist when one straight line touches $g$ at both compositions: equal slopes mean equal exchange potentials, and a shared intercept makes the potentials of each component equal. Here $g(x)=g(1-x)$, so the line joining $x$ and $1-x$ is horizontal. It is a tangent if $g'(x)=0$, which gives the binodal

$$T_b(x)=\frac{\Omega(1-2x)}{k\ln[(1-x)/x]}.$$

To compare it with the spinodal, set $u=1-2x$ for $0<x<1/2$. Then $\ln[(1-x)/x]=2\,\mathrm{artanh}\,u$, and

$$T_b=T_c\frac{u}{\mathrm{artanh}\,u},\qquad T_s=T_c(1-u^2).$$

Now $\mathrm{artanh}\,u=\int_0^u ds/(1-s^2)$. The integrand is at most $1/(1-u^2)$, so $\mathrm{artanh}\,u\le u/(1-u^2)$ and $T_b\ge T_s$. Symmetry covers the other half, and the curves meet at $T_c$.

For $x=0.30$ the binodal lies at 2300 K. Between 2300 and 2050 K the uniform mixture is metastable in this random-mixing model: it resists small fluctuations but can separate by nucleation. At 1300 K the binodal compositions are 0.028 and 0.972, far outside the spinodal ones.

**Q.** You have shown that a split lowers the free energy. You have not shown that diffusion produces it. And an abrupt split creates interfaces, which you left out.

**A.** Both points need the cost of a composition gradient. Take a simple cubic lattice, $z=6$, with spacing $a$, and let the composition $p_i$ vary from layer to layer along a cube axis. An unlike bond costs $\Omega/6$ in excess energy. The chance that a bond between layers $i$ and $j$ is unlike is

$$p_i(1-p_j)+p_j(1-p_i)=p_i(1-p_i)+p_j(1-p_j)+(p_i-p_j)^2.$$

The first two terms belong to the uniform free energy. The last is new, and adds $(\Omega/6)(p_i-p_{i+1})^2$ per site for the single bond to the next layer.

Insert $p_i=x+\delta\cos(qai)$ and average over a long stack. The mean of $\cos^2$ is $1/2$, so the uniform part contributes $g''\delta^2/4$. The mean of $(p_i-p_{i+1})^2$ is $\delta^2(1-\cos qa)$. Together,

$$\Delta g=\frac{\delta^2}{4}B(q),\qquad B(q)=g''+\frac{2\Omega}{3}(1-\cos qa).$$

Setting $B=0$ gives the limit for a wave of finite length:

$$T_s(q)=T_s\left[1-\tfrac13(1-\cos qa)\right].$$

As $q\to0$ it returns to the bulk result.

For the motion, let units be exchanged between layers at a rate proportional to the difference of exchange potential $\mu_i$, the derivative of the total free energy with respect to $p_i$:

$$\dot p_i=M(\mu_{i+1}+\mu_{i-1}-2\mu_i),\qquad M>0.$$

To first order the wave gives $\mu_i=\text{constant}+B(q)\,\delta\cos(qai)$. Adding the neighbours of a cosine and subtracting twice its value multiplies it by $-2(1-\cos qa)$. The amplitude therefore changes as $e^{Rt}$ with

$$R=-2M(1-\cos qa)\,B(q).$$

A wave grows if $B<0$. Just below $T_s$ this holds for long waves alone; above $T_s$ it holds for none.

**Q.** That is linear theory. Does random noise in the full equations behave the same way?

**A.** I integrated them in time for a periodic stack of 128 layers at $x=0.30$, starting from random noise of about $10^{-4}$ in composition. After $t=2000$, in units of $1/(M\cdot1\ \text{eV})$, the root-mean-square noise had grown by a factor of about 95 at $0.95\,T_s$. At $1.05\,T_s$ it had fallen to 0.125 of its initial value. These are factors at equal scaled time for one random start; other starts can lower either factor to less than half or raise it by a smaller ratio, although growth below $T_s$ and decay above it remain. The final noise is still only about 0.01 in composition, so the run checks the early stage, not the later formation of two phases. In a real glass $M$ falls steeply on cooling, and the model does not predict how many seconds that time represents.

**Q.** My film is 3 nm thick. Is there room for a wave in it?

**A.** For $T_s/3<T<T_s$, setting $T_s(q)=T$ gives the shortest unstable wave in depth:

$$\cos qa=1-3\left(1-\frac T{T_s}\right).$$

With rough volumes of 0.035 nm$^3$ per HfO$_2$ and 0.045 nm$^3$ per SiO$_2$, the plain average is 0.040 nm$^3$, whose cube root is $a=0.342$ nm. (Weighting by $x=0.30$ would give 0.042 nm$^3$, a difference within the roughness of these volumes.) At 1300 K the shortest unstable wavelength $2\pi/q$ is 1.29 nm. That is less than four spacings, which is why I kept the lattice sum. A smooth gradient expansion, which replaces $1-\cos qa$ by $(qa)^2/2$, would give 1.45 nm.

Nine layers make a film of 3.08 nm. If its surfaces prefer neither component, I represent them by mirrors. The longest depth wave then has half a wavelength across the film, so $qa=\pi/9$. Its limit is 2010 K, about 2% below the bulk value. Long waves in the plane keep the bulk limit. A surface that attracts one component, or whose outer units simply lack neighbours, breaks the mirror assumption and needs a separate treatment.

**Q.** Hafnia and silica units have different volumes. A solid film cannot separate without straining itself.

**A.** This is the most serious objection for a film that stays elastic. Let $\eta$ be the linear strain per unit change in $x$:

$$\eta=\frac{0.035-0.045}{3(0.040)}=-0.0833.$$

The factor 3 turns a small volume strain into a linear one. Consider a composition wave in depth. Its layers remain joined, and a thick substrate keeps the film from bending, so a layer that differs by $\Delta x$ cannot take its preferred in-plane size. (A free-standing film could bend and shed almost all the stress of its longest depth wave.) It carries an elastic strain $-\eta\Delta x$ in both in-plane directions, while its normal stress relaxes to zero. For an isotropic solid each in-plane stress is $Y$ times that strain, with $Y=E/(1-\nu)$. The two directions together store an energy density $2\times\frac12Y(\eta\Delta x)^2=Y\eta^2(\Delta x)^2$.

Multiply by the volume $v$ per formula unit and differentiate twice: $g''$ gains $2\eta^2Yv$. Hence

$$T_s^{\rm el}=\frac{x(1-x)}{k}\left(2\Omega-2\eta^2Yv\right).$$

With rough values $E=120$ GPa and $\nu=0.20$, $Y=150$ GPa. The elastic term is

$$2(0.0833)^2(150\ \text{GPa})(0.040\ \text{nm}^3)=0.520\ \text{eV}.$$

It cancels more than half of $2\Omega=0.84$ eV, and the limit at $x=0.30$ drops from 2050 K to 780 K.

**Q.** Then your film at 1300 K is stable after all!

**A.** With these volumes it is locally stable against depth waves if the stress cannot relax. Waves in the plane shed part of their stress by deforming a free surface. Take a wave uniform through a film of thickness $L$ on a substrate with the same elastic constants. Plane-strain elasticity, quoted here without derivation, multiplies the elastic term by $1-(1+\nu)(1-e^{-qL})^2/(qL)$. This factor falls to 0.51 near $qL=1.26$, which puts the limit near 1390 K, above the anneal temperature, and waves that vary in depth reach higher still. A thick cap of similar stiffness removes this relief. If the network flows during the anneal, the elastic term disappears and the chemical limit of 2050 K returns. Slow flow only delays the separation: as the stress leaks away, the wave can grow. For depth waves, what matters is whether stress relaxation and diffusion are both fast enough to act within the anneal; the waves in the plane that are unstable under a free surface need only diffusion. I have computed neither time. The elastic term also varies as $\eta^2$, so it is sensitive to the rough volumes. The value 0.035 nm$^3$ is that of crystalline hafnia, and a glass is less dense. The depth limit is back at 1300 K for 0.0372 nm$^3$ per HfO$_2$ and reaches about 1590 K for 0.0388 nm$^3$ (9.0 g/cm$^3$).

**Q.** You also assumed that hafnia in silica behaves like silica in hafnia. Why should it?

**A.** Nothing in the chemistry demands it. Let the interaction vary linearly, $\Omega\to\Omega[1+s(1-2x)]$. The added energy contains

$$x(1-x)(1-2x)=x-3x^2+2x^3,$$

whose second derivative is $-6+12x=-6(1-2x)$. Setting the new $g''$ to zero,

$$T_s=\frac{\Omega x(1-x)}{k}\left[2+6s(1-2x)\right].$$

For $s=0.10$ and the same $\Omega$, the limit becomes 2290 K at $x=0.3$ and 1800 K at $x=0.7$. The symmetric model gives 2050 K for both. A positive $s$ tilts the gap towards silica, the direction I expect for the real mixture, but this $s$ is a trial value.

**Q.** Random occupation also looks suspicious. If unlike neighbours cost energy, the units will avoid them even in a uniform mixture.

**A.** They will, and this lowers the top of the gap. The Bethe approximation estimates by how much. Mark the two species by $\sigma=\pm1$ and write the bond energy as $-J\sigma\sigma'$. An unlike bond costs $2J=\Omega/z$ more than a like one, so $J=\Omega/(2z)$. Treat the neighbours of a site as separate branches that never rejoin.

Let $K=J/kT$, and let $h$ be the bias on a neighbour from its own $z-1$ outer branches, in units of $kT$. Summing over that neighbour's two states leaves a bias $u$ on the inner site:

$$e^{2u}=\frac{\cosh(K+h)}{\cosh(K-h)}\quad\Rightarrow\quad\tanh u=\tanh K\tanh h.$$

Deep in the tree all branches are alike, so $h=(z-1)u$. At equal composition symmetry allows $h=0$. A small bias sustains itself when $(z-1)\tanh K=1$. For $z=6$ this means $\tanh K=1/5$ and $K=\frac12\ln\frac32$. Random mixing has $kT_c=\Omega/2=zJ$, so

$$\frac{T_c^{\rm Bethe}}{T_c}=\frac1{zK}=\frac1{3\ln(3/2)}=0.822.$$

At fixed $\Omega$ the top falls from 2440 to 2000 K. On the simple cubic lattice the branches do rejoin, and the true top lies lower still. The factor 0.822 belongs to $x=1/2$ and should not be carried over to other compositions. The same approximation gives about 1780 K at $x=0.30$, but about 1090 K at $x=0.10$, above the 880 K of the parabola: on the dilute flanks short-range order raises the limit.

**Q.** Finally, hafnia crystallizes. Why should the film bother to form two glasses?

**A.** Thermodynamically, crystallization offers far more. Take rough fusion data for hafnia, $\Delta H=0.9$ eV at $T_m=3000$ K, and equal heat capacities of liquid and crystal. The entropy of fusion is then constant at $\Delta H/T_m$, and crystallizing pure liquid hafnia releases $\Delta H(1-T/T_m)$.

At 1300 K, turning the film into crystalline hafnia and silica glass releases

$$g+x\,\Delta H\left(1-\frac T{T_m}\right)=0.173\ \text{eV}$$

per formula unit of film. Separation into the two binodal glasses releases 0.0226 eV, smaller by a factor of 7.6 with these inputs. Equal heat capacities overstate the drive this far below melting: with $\Delta H=0.63$ eV and a liquid heat capacity higher by 30 J/(mol K), the factor falls to about 3. Crystallization still wins.

The same competition exists at the spinodal itself. The chemical potential of hafnia in the mixture, relative to pure liquid hafnia, is

$$g+(1-x)g'=\Omega(1-x)^2+kT\ln x.$$

At $x=0.30$ and $T_s$ it is nearly zero: $0.42(0.49)+0.1764\ln0.30\approx-0.007$ eV. Adding the free energy of fusion leaves a drive of 0.279 eV per HfO$_2$ towards the crystal. The spinodal of this example is thus a property of a metastable liquid or glass. It can matter if crystals nucleate slowly enough, but the free energies do not say whether they do.

**Q.** So what may I conclude about a real gate stack?

**A.** A film a few nanometres thick and an anneal near 1300 K are typical in rough terms. The interaction energy is much less certain, and real silicates also break the assumptions of symmetry, random mixing and a single disordered phase. Unrelaxed stress can matter greatly: for long waves in depth, the limit drops from 2050 to 780 K with the volume of crystalline hafnia, but it stays above the anneal temperature if that volume is larger by 7% or more. Waves in the plane under a free surface have a higher limit, so this does not show that a stressed film is stable. I have left out crystalline HfSiO$_4$, which is a further competitor, and the actual diffusion rate.

For a chosen $\Omega$, then, $T_s(x)$ tells you where a uniform, stress-free mixture loses local stability if its units are placed at random. Short-range order shifts that limit. Lying below it is no proof that a film will decompose, and lying above it is no protection against nucleation or crystallization.
